# A Three-Reactant Deposition Cycle Run in Reverse Pulse Order: a numerical check

```python
"""
Result under test: a three-reactant cycle with surface states 1 -> 2 -> 3 -> 1,
driven by reactants A (1->2), B (2->3), C (3->1), each fully converting and
inert on the other states. Order ABC closes one loop per site per cycle; order
CBA closes one loop per two cycles. From a uniform start the uptake of any one
reactant then occurs only in every second cycle, although mass is added in all.

Symbols: s = fractions of sites in states 1, 2, 3 (array indices 0, 1, 2);
conv = conversion per pulse of each reactant on its own state;
leak = probability that a reactant also converts the state before its own;
uptake = reactions per site, one row per cycle, one column per reactant.
Example: trimethylaluminium (A), ethanolamine (B), maleic anhydride (C).
"""
from itertools import permutations
import numpy as np
import sympy as sp
from scipy import constants

A, B, C = 0, 1, 2
FORWARD, REVERSED = (A, B, C), (C, B, A)
FULL, NONE = (1.0, 1.0, 1.0), (0.0, 0.0, 0.0)


def apply_pulse(s, r, conv, leak):
    """Expose the surface to reactant r; return new fractions and uptake."""
    own = conv[r] * s[r]
    skipped = leak[r] * s[r - 1]
    new = s.copy()
    new[r] -= own
    new[r - 1] -= skipped
    new[(r + 1) % len(s)] += own + skipped
    return new, own + skipped


def run(start, order, cycles, conv=FULL, leak=NONE):
    s = np.array(start, dtype=float)
    uptake = np.zeros((cycles, len(s)))
    for k in range(cycles):
        for r in order:
            s, uptake[k, r] = apply_pulse(s, r, conv, leak)
    return uptake, s


def reacting_pulses(start, order, pulses):
    """Follow one site; list the numbers of the pulses that convert it."""
    state, hits = start, []
    for k in range(pulses):
        if order[k % len(order)] == state:
            state = (state + 1) % len(order)
            hits.append(k + 1)
    return hits


# --- Cycle maps and uptake from uniform starts
unit = np.eye(3)
end_forward = [int(np.argmax(run(u, FORWARD, 1)[1])) + 1 for u in unit]
end_reversed = [int(np.argmax(run(u, REVERSED, 1)[1])) + 1 for u in unit]
assert end_forward == [1, 1, 1]
assert end_reversed == [2, 3, 2]
for u in unit:
    up_f, up_r = run(u, FORWARD, 41)[0], run(u, REVERSED, 41)[0]
    assert np.allclose(up_f[1:], 1.0)
    assert np.allclose(up_r[1:-1] + up_r[2:], 1.0)
    assert set(np.unique(up_r)) == {0.0, 1.0}
    assert np.all(up_r.sum(axis=1)[1:] >= 1.0)  # no cycle is free of uptake

# --- All six pulse orders: rotations of ABC give 1, rotations of CBA give 1/2
for order in permutations((A, B, C)):
    is_forward = (order[1] - order[0]) % 3 == 1
    mean = run(unit[0], order, 42)[0][2:, A].mean()
    assert np.isclose(mean, 1.0 if is_forward else 0.5)

# --- General number of states: gap of n-1 pulses, growth 1/(n-1)
general_growth = {}
for n in range(2, 8):
    order = tuple(reversed(range(n)))
    for start in range(n):
        hits = reacting_pulses(start, order, 20 * n * (n - 1))
        assert set(np.diff(hits)) == {n - 1}
    many = run(np.eye(n)[0], order, 21 * (n - 1), [1.0] * n, [0.0] * n)[0]
    general_growth[n] = many[n - 1:, 0].mean()
    assert np.isclose(general_growth[n], 1 / (n - 1))

# --- Mixed starts: uptake of A is s1+s3 in odd cycles and s2 in even cycles
rng = np.random.default_rng(3)
mixed = np.array([0.5, 0.3, 0.2])
for s0 in [mixed] + list(rng.dirichlet([1, 1, 1], 10)):
    up = run(s0, REVERSED, 20)[0][:, A]
    assert np.allclose(up[0::2], s0[0] + s0[2])
    assert np.allclose(up[1::2], s0[1])
mixed_up = run(mixed, REVERSED, 4)[0][:, A]

# --- Incomplete conversion: spectrum of the reversed map, by symbolic algebra
a, b, c, x = sp.symbols("a b c x")
pulse_a = sp.Matrix([[1 - a, 0, 0], [a, 1, 0], [0, 0, 1]])
pulse_b = sp.Matrix([[1, 0, 0], [0, 1 - b, 0], [0, b, 1]])
pulse_c = sp.Matrix([[1, 0, c], [0, 1, 0], [0, 0, 1 - c]])
reversed_map = pulse_a * pulse_b * pulse_c
quadratic = x**2 - (2 - a - b - c) * x + (1 - a) * (1 - b) * (1 - c)
characteristic = (x * sp.eye(3) - reversed_map).det()
assert sp.expand(characteristic - (x - 1) * quadratic) == 0
ideal = np.array(reversed_map.subs({a: 1, b: 1, c: 1}), dtype=float)
ideal_eigs = np.sort(np.linalg.eigvals(ideal).real)
assert np.allclose(ideal_eigs, [-1, 0, 1])

# --- Incomplete conversion: steady uptake, pulse-by-pulse against formula
for conv in [(0.98,) * 3, (0.9, 0.7, 0.8), (0.5, 0.95, 0.6)]:
    S = sum(1 / v for v in conv)
    up_f = run(unit[0], FORWARD, 800, conv)[0][-1]
    up_r = run(unit[0], REVERSED, 800, conv)[0][-1]
    assert np.allclose(up_f, 1 / (S - 2), atol=1e-10)
    assert np.allclose(up_r, 1 / (S - 1), atol=1e-10)

conversion = 0.98
conv = (conversion,) * 3
steady_f = run(unit[0], FORWARD, 800, conv)[0][-1, A]
trace_r = run(unit[0], REVERSED, 800, conv)[0][:, A]
steady_r = trace_r[-1]
fading = (trace_r[21] - steady_r) / (trace_r[20] - steady_r)
root = min(np.roots([1, -(2 - 3 * conversion), (1 - conversion)**3]).real)
assert abs(fading - root) < 1e-7
fade_cycles = -1 / np.log(abs(fading))

# --- Out-of-order reactions at full conversion
leak_size = 0.1
leak_uptake = {}
for q in (leak_size, 0.35, 0.8):
    for r in (A, B, C):
        leak = [0.0] * 3
        leak[r] = q
        assert np.allclose(run(unit[0], FORWARD, 50, FULL, leak)[0], 1.0)
        up = run(unit[0], REVERSED, 600, FULL, leak)[0][:, A]
        expected = (1 - q) / (2 - q) if r == B else 1 / (2 - q)
        assert abs(up[-1] - expected) < 1e-10
        ratio = (up[6] - up[-1]) / (up[5] - up[-1])
        assert abs(ratio + (1 - q)) < 1e-6
        if q == leak_size:
            leak_uptake[r] = up[-1]
full_leak = run(unit[0], REVERSED, 50, FULL, (1.0, 0.0, 0.0))[0][-1]
assert np.allclose(full_leak, [1, 1, 0])

# --- Example: masses added per site by each reaction
weight = {"H": 1.008, "C": 12.011, "N": 14.007, "O": 15.999, "Al": 26.982}


def mass(**atoms):
    return sum(weight[el] * count for el, count in atoms.items())


methane = mass(C=1, H=4)
tma = mass(Al=1, C=3, H=9)
step_mass = np.array([tma - methane,
                      mass(C=2, H=7, N=1, O=1) - methane,
                      mass(C=4, H=2, O=3)])
# repeat unit assembled from its fragments: AlCH3, O, C2H4, NH, CO, C2H2, CO2
fragments = (mass(Al=1, C=1, H=3) + mass(O=1) + mass(C=2, H=4)
             + mass(N=1, H=1) + mass(C=1, O=1) + mass(C=2, H=2)
             + mass(C=1, O=2))
assert abs(step_mass.sum() - fragments) < 1e-9

site_density = 2.0   # per nm^2
film_density = 1.5   # g/cm^3
u_gram = constants.atomic_mass * 1e3
nm_per_u = site_density * u_gram / (film_density * 1e-21)
step_nm = step_mass * nm_per_u

cycles = 100
nm_f = run(unit[0], FORWARD, cycles)[0] @ step_nm
up_r = run(unit[0], REVERSED, cycles)[0]
nm_r = up_r @ step_nm
assert np.isclose(nm_r[1:3].mean(), nm_f[-1] / 2)
assert np.all(nm_r > 0)

# --- Trimethylaluminium held in the film after every A pulse, in any state
retained = 0.2       # molecules per nm^2 per pulse
al_f = site_density * 1.0 + retained
al_r = site_density * up_r[2:, A].mean() + retained
retained_nm = retained * tma * u_gram / (film_density * 1e-21)

# --- Output
print("State at cycle end from starts 1,2,3, order ABC:", end_forward)
print("State at cycle end from starts 1,2,3, order CBA:", end_reversed)
print("Eigenvalues of ideal CBA map:", [int(round(v)) for v in ideal_eigs])
print("Pulses that react, CBA from state 1:",
      reacting_pulses(0, REVERSED, 18))
for n, g in general_growth.items():
    print(f"Reversed growth, {n} states: {g:.4f} loops per site per cycle")
print("Mixed start fractions s1,s2,s3:", mixed.tolist())
print("Mixed start, A uptake per site, CBA cycles 1-4:",
      np.round(mixed_up, 3).tolist())
print(f"Site density: {site_density:.1f} per nm^2")
print(f"Film density: {film_density:.1f} g/cm^3")
for name, m, t in zip("ABC", step_mass, step_nm):
    print(f"Step {name}: mass {m:.2f} u per site, thickness {t:.4f} nm")
print(f"Repeat unit mass: {step_mass.sum():.2f} u")
print(f"Growth per cycle, ABC: {nm_f[-1]:.4f} nm")
print(f"Mean growth per cycle, CBA after cycle 1: {nm_r[1:3].mean():.4f} nm")
for k in range(6):
    print(f"CBA cycle {k + 1}: Al {site_density * up_r[k, A]:.1f} per nm^2, "
          f"thickness added {nm_r[k]:.4f} nm")
print(f"Thickness after {cycles} cycles, ABC: {nm_f.sum():.2f} nm")
print(f"Thickness after {cycles} cycles, CBA: {nm_r.sum():.2f} nm")
print(f"Conversion per pulse in imperfect case: {conversion:.2f}")
print(f"Imperfect steady uptake, ABC: {steady_f:.4f} per site per cycle")
print(f"Imperfect steady uptake, CBA: {steady_r:.4f} per site per cycle")
print(f"Imperfect ratio CBA/ABC: {steady_r / steady_f:.4f}")
print(f"Alternation factor per cycle: {fading:.4f}")
print(f"Cycles for alternation to fall to 1/e: {fade_cycles:.1f}")
for r, name in enumerate("ABC"):
    print(f"Leak {leak_size:.1f} of {name}: CBA steady Al uptake "
          f"{leak_uptake[r]:.4f} per site per cycle")
print("Full leak of A, CBA uptake of A,B,C per site per cycle:",
      np.round(full_leak, 3).tolist())
print(f"Retained trimethylaluminium: {retained:.1f} per nm^2 per pulse")
print(f"Its thickness: {retained_nm:.4f} nm per pulse")
print(f"Mean Al uptake with retention, ABC: {al_f:.2f} per nm^2 per cycle")
print(f"Mean Al uptake with retention, CBA: {al_r:.2f} per nm^2 per cycle")
print(f"Al ratio CBA/ABC with retention: {al_r / al_f:.4f}")
print("finished without a failed check")
```

It prints:

```
State at cycle end from starts 1,2,3, order ABC: [1, 1, 1]
State at cycle end from starts 1,2,3, order CBA: [2, 3, 2]
Eigenvalues of ideal CBA map: [-1, 0, 1]
Pulses that react, CBA from state 1: [3, 5, 7, 9, 11, 13, 15, 17]
Reversed growth, 2 states: 1.0000 loops per site per cycle
Reversed growth, 3 states: 0.5000 loops per site per cycle
Reversed growth, 4 states: 0.3333 loops per site per cycle
Reversed growth, 5 states: 0.2500 loops per site per cycle
Reversed growth, 6 states: 0.2000 loops per site per cycle
Reversed growth, 7 states: 0.1667 loops per site per cycle
Mixed start fractions s1,s2,s3: [0.5, 0.3, 0.2]
Mixed start, A uptake per site, CBA cycles 1-4: [0.7, 0.3, 0.7, 0.3]
Site density: 2.0 per nm^2
Film density: 1.5 g/cm^3
Step A: mass 56.04 u per site, thickness 0.1241 nm
Step B: mass 45.04 u per site, thickness 0.0997 nm
Step C: mass 98.06 u per site, thickness 0.2171 nm
Repeat unit mass: 199.14 u
Growth per cycle, ABC: 0.4409 nm
Mean growth per cycle, CBA after cycle 1: 0.2205 nm
CBA cycle 1: Al 2.0 per nm^2, thickness added 0.1241 nm
CBA cycle 2: Al 0.0 per nm^2, thickness added 0.0997 nm
CBA cycle 3: Al 2.0 per nm^2, thickness added 0.3412 nm
CBA cycle 4: Al 0.0 per nm^2, thickness added 0.0997 nm
CBA cycle 5: Al 2.0 per nm^2, thickness added 0.3412 nm
CBA cycle 6: Al 0.0 per nm^2, thickness added 0.0997 nm
Thickness after 100 cycles, ABC: 44.09 nm
Thickness after 100 cycles, CBA: 21.83 nm
Conversion per pulse in imperfect case: 0.98
Imperfect steady uptake, ABC: 0.9423 per site per cycle
Imperfect steady uptake, CBA: 0.4851 per site per cycle
Imperfect ratio CBA/ABC: 0.5149
Alternation factor per cycle: -0.9400
Cycles for alternation to fall to 1/e: 16.2
Leak 0.1 of A: CBA steady Al uptake 0.5263 per site per cycle
Leak 0.1 of B: CBA steady Al uptake 0.4737 per site per cycle
Leak 0.1 of C: CBA steady Al uptake 0.5263 per site per cycle
Full leak of A, CBA uptake of A,B,C per site per cycle: [1.0, 1.0, 0.0]
Retained trimethylaluminium: 0.2 per nm^2 per pulse
Its thickness: 0.0160 nm per pulse
Mean Al uptake with retention, ABC: 2.20 per nm^2 per cycle
Mean Al uptake with retention, CBA: 1.20 per nm^2 per cycle
Al ratio CBA/ABC with retention: 0.5455
finished without a failed check
```
